# Why Slow Secondary Electrons Leave Sideways from a Fast Primary: a numerical check

```python
"""
Result under test: a primary electron of kinetic energy E hits a free electron
at rest (elastic, nonrelativistic). The struck electron leaves with kinetic
energy W at angle theta to the primary's original direction, and
        cos(theta)^2 = W / E.
Also tested: corrections for binding energy B, for initial kinetic energy U of
the target, and for relativity. Energies in eV. Where momenta are given in
sqrt(eV), the unit is chosen so that kinetic energy = momentum squared.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

rest_energy = const.m_e * const.c**2 / const.e


def yukawa_force(r, g):
    """Repulsive force from the potential g*exp(-r)/r."""
    return g * np.exp(-r) * (1 / r + 1 / r**2)


def gaussian_force(r, g):
    """Repulsive force from the potential g*exp(-r^2)."""
    return 2 * g * r * np.exp(-r**2)


def collide(force, g, impact):
    """Integrate Newton's equations; mass 1, primary speed 1 along x.
    Returns the final velocities of primary and target."""
    def rhs(t, y):
        separation = y[0:2] - y[2:4]
        r = np.hypot(separation[0], separation[1])
        push = force(r, g) * separation / r
        return np.concatenate([y[4:6], y[6:8], push, -push])
    start = [-30.0, impact, 0.0, 0.0, 1.0, 0.0, 0.0, 0.0]
    sol = solve_ivp(rhs, (0, 60), start, method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=0.5)
    assert sol.success
    return sol.y[4:6, -1], sol.y[6:8, -1]


# --- The rule against integrated trajectories, two force laws ---
print("Trajectories: force, W/E, cos^2(theta), angle between electrons (deg)")
for name, force, g, impact in [("Yukawa", yukawa_force, 0.3, 0.3),
                               ("Yukawa", yukawa_force, 0.3, 1.5),
                               ("Gaussian", gaussian_force, 0.2, 0.5),
                               ("Gaussian", gaussian_force, 0.2, 1.2)]:
    v_primary, v_target = collide(force, g, impact)
    energy_ratio = v_target @ v_target
    cos_sq = v_target[0]**2 / (v_target @ v_target)
    cos_between = (v_primary @ v_target) / (
        np.linalg.norm(v_primary) * np.linalg.norm(v_target))
    assert abs(cos_sq - energy_ratio) < 1e-7
    assert abs(cos_between) < 1e-6
    sin_sq_primary = v_primary[1]**2 / (v_primary @ v_primary)
    assert abs(sin_sq_primary - energy_ratio) < 1e-7
    print(f"  {name:8s} {energy_ratio:.6f} {cos_sq:.6f} "
          f"{np.degrees(np.arccos(cos_between)):.4f}")

# --- Weak pushes: sideways first order, forward second order in the force ---
_, weak = collide(gaussian_force, 0.001, 1.0)
_, double = collide(gaussian_force, 0.002, 1.0)
side_ratio = abs(double[1] / weak[1])
forward_ratio = double[0] / weak[0]
assert abs(side_ratio - 2) < 0.04       # next order in the force remains
assert abs(forward_ratio - 4) < 0.16    # next order in the force remains
print("Weak push, target momentum / primary momentum:")
print(f"  sideways {abs(weak[1]):.3e}, forward {weak[0]:.3e}")
print(f"  force doubled: sideways x {side_ratio:.3f}, "
      f"forward x {forward_ratio:.3f}")

# --- Worked example: low-voltage exposure of a resist ---
# B is a rough value. U is set low for illustration: mean valence kinetic
# energies in small organic molecules are about 28 to 53 eV, which spreads
# the angles more.
E = 5000.0
W_main = 100.0
B = 10.0
U = 10.0
flight = 1.0
print(f"Primary energy E = {E:.0f} eV; main secondary W = {W_main:.0f} eV")
print(f"Rough binding B = {B:.0f} eV; example target kinetic U = {U:.0f} eV")
print("W (eV), W/E, cos(theta), theta (deg), 90-theta (deg), "
      "forward p/p0, sideways p/p0")
for W in [5.0, 10.0, 50.0, 100.0, 500.0, 2500.0]:
    c = np.sqrt(W / E)
    theta = np.degrees(np.arccos(c))
    print(f"  {W:6.0f} {W/E:.4f} {c:.4f} {theta:.2f} {90-theta:.2f} "
          f"{W/E:.4f} {np.sqrt(W/E*(1-W/E)):.4f}")

cos_main = np.sqrt(W_main / E)
sin_main = np.sqrt(1 - cos_main**2)
mean_sin_sq = quad(lambda a: np.sin(a)**3 / 2, 0, np.pi)[0]
iso_side = flight * np.sqrt(mean_sin_sq)
print(f"First flight (rough) = {flight:.1f} nm")
print(f"  forward {flight*cos_main:.3f} nm, sideways {flight*sin_main:.3f} nm")
print(f"  isotropic emission, rms sideways {iso_side:.3f} nm; "
      f"ratio {flight*sin_main/iso_side:.3f}")


# --- Binding: energy B is lost, the two electrons share all momentum ---
def bound_cos(W):
    return np.sqrt(W / E) * (1 + B / (2 * W))


def bound_cos_from_balance(W):
    p0 = np.array([np.sqrt(E), 0.0])

    def imbalance(angle):
        p2 = np.sqrt(W) * np.array([np.cos(angle), np.sin(angle)])
        p1 = p0 - p2
        return p1 @ p1 + W + B - E
    return np.cos(brentq(imbalance, 0, np.pi, xtol=1e-13))


print(f"With binding {B:.0f} eV: W (eV), cos(theta), theta (deg)")
for W in [5.0, 10.0, 100.0]:
    c = bound_cos_from_balance(W)
    assert abs(c - bound_cos(W)) < 1e-9
    print(f"  {W:5.0f} {c:.4f} {np.degrees(np.arccos(c)):.2f}")
lowest = minimize_scalar(bound_cos_from_balance, bounds=(0.5, 50),
                         method="bounded", options={"xatol": 1e-6})
assert abs(lowest.x - B / 2) < 1e-2     # flat minimum limits the position
assert abs(lowest.fun - np.sqrt(2 * B / E)) < 1e-8
print(f"  closest to 90 deg at W = {lowest.x:.2f} eV: "
      f"{np.degrees(np.arccos(lowest.fun)):.2f} deg")

# --- Moving free target: collisions built in the centre-of-mass frame ---
# At W = U the collision transfers no energy, so that row shows essentially the
# targets' initial isotropic motion, not the broadening of real secondaries.
rng = np.random.default_rng(7)


def random_directions(n):
    v = rng.normal(size=(n, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def moving_target_cosines(W, n=100000):
    """Cosines at fixed final energy W for isotropic target momenta."""
    p0 = np.array([np.sqrt(E), 0.0, 0.0])
    k = np.sqrt(U) * random_directions(n)
    total = p0 + k
    P = np.linalg.norm(total, axis=1)
    R = np.linalg.norm(p0 - k, axis=1) / 2
    axis = total / P[:, None]
    along = np.clip((P**2 / 4 + R**2 - W) / (P * R), -1, 1)
    across = np.cross(axis, random_directions(n))
    across /= np.linalg.norm(across, axis=1)[:, None]
    out = along[:, None] * axis + np.sqrt(1 - along**2)[:, None] * across
    p2 = total / 2 - R[:, None] * out
    assert np.max(abs(np.sum(p2**2, axis=1) - W)) < 1e-6
    predicted = k[:, 0] + np.sum(p2 * (p2 - k), axis=1) / p0[0]
    assert np.max(abs(p2[:, 0] - predicted)) < 1e-8
    return p2[:, 0] / np.sqrt(W)


print(f"Moving target, U = {U:.0f} eV (at W = U no energy is transferred, spread is initial motion): W (eV), mean cos, spread of cos, "
      "sqrt(U/3W), central 68% of theta (deg)")
for W in [10.0, 100.0]:
    cosines = moving_target_cosines(W)
    estimate = np.sqrt(U / (3 * W))
    # 5 percent covers the neglected terms of order sqrt(U/E) and W/E
    assert abs(np.std(cosines) / estimate - 1) < 0.05
    low, high = np.percentile(np.degrees(np.arccos(
        np.clip(cosines, -1, 1))), [16, 84])
    print(f"  {W:5.0f} {np.mean(cosines):.3f} {np.std(cosines):.3f} "
          f"{estimate:.3f} {low:.1f} to {high:.1f}")


# --- Relativity: momentum triangle with relativistic momenta ---
def relativistic_cos(E0, W):
    def momentum_sq(T):
        return T**2 + 2 * T * rest_energy
    a, b, c = momentum_sq(E0), momentum_sq(W), momentum_sq(E0 - W)
    return (a + b - c) / (2 * np.sqrt(a * b))


print(f"Relativity, W = {W_main:.0f} eV: E (eV), theta nonrel. (deg), "
      "theta rel. (deg), ratio of cos^2")
for E0 in [E, 100000.0]:
    c = relativistic_cos(E0, W_main)
    closed = W_main * (E0 + 2 * rest_energy) / (
        E0 * (W_main + 2 * rest_energy))
    assert abs(c**2 / closed - 1) < 1e-8
    print(f"  {E0:7.0f} {np.degrees(np.arccos(np.sqrt(W_main/E0))):.3f} "
          f"{np.degrees(np.arccos(c)):.3f} {c**2/(W_main/E0):.4f}")

# --- Third body: least momentum transfer allowed by the energy loss ---
print("Least momentum transfer / secondary momentum, bound target:")
for W in [10.0, 100.0]:
    least = np.sqrt(E) - np.sqrt(E - W - B)
    print(f"  W = {W:.0f} eV: {least/np.sqrt(W):.4f}")

print("success")
```

Running it gives:

```
Trajectories: force, W/E, cos^2(theta), angle between electrons (deg)
  Yukawa   0.608752 0.608752 90.0000
  Yukawa   0.019949 0.019949 90.0000
  Gaussian 0.137164 0.137164 90.0000
  Gaussian 0.027753 0.027753 90.0000
Weak push, target momentum / primary momentum:
  sideways 1.303e-03, forward 1.699e-06
  force doubled: sideways x 1.999, forward x 3.996
Primary energy E = 5000 eV; main secondary W = 100 eV
Rough binding B = 10 eV; example target kinetic U = 10 eV
W (eV), W/E, cos(theta), theta (deg), 90-theta (deg), forward p/p0, sideways p/p0
       5 0.0010 0.0316 88.19 1.81 0.0010 0.0316
      10 0.0020 0.0447 87.44 2.56 0.0020 0.0447
      50 0.0100 0.1000 84.26 5.74 0.0100 0.0995
     100 0.0200 0.1414 81.87 8.13 0.0200 0.1400
     500 0.1000 0.3162 71.57 18.43 0.1000 0.3000
    2500 0.5000 0.7071 45.00 45.00 0.5000 0.5000
First flight (rough) = 1.0 nm
  forward 0.141 nm, sideways 0.990 nm
  isotropic emission, rms sideways 0.816 nm; ratio 1.212
With binding 10 eV: W (eV), cos(theta), theta (deg)
      5 0.0632 86.37
     10 0.0671 86.15
    100 0.1485 81.46
  closest to 90 deg at W = 5.00 eV: 86.37 deg
Moving target, U = 10 eV (at W = U no energy is transferred, spread is initial motion): W (eV), mean cos, spread of cos, sqrt(U/3W), central 68% of theta (deg)
     10 0.028 0.576 0.577 45.4 to 130.9
    100 0.137 0.181 0.183 69.6 to 94.5
Relativity, W = 100 eV: E (eV), theta nonrel. (deg), theta rel. (deg), ratio of cos^2
     5000 81.870 81.850 1.0048
   100000 88.188 88.101 1.0977
Least momentum transfer / secondary momentum, bound target:
  W = 10 eV: 0.0448
  W = 100 eV: 0.0782
success
```
